# Ando's Electrostatic Corrections to Interface-Roughness Scattering in Inversion Layers: verification in Python

```python
"""Electrostatic corrections to interface-roughness scattering.

Result under test: an interface displaced by Delta(r) scatters electrons of one
subband with matrix element Delta_q * Gamma(q), where
 Gamma = (hbar^2/2 m_z) zeta'(0)^2                         moving wall
       + beta e^2 (Ns+Nd) P / eps_s                       interface polarization
       - beta e^2 Ns P^2 / (2 eps_s)                      displaced charge
       + beta e^2 q^2/(16 pi eps_s) <K1(qz)/(qz) - beta K0(qz)/2>   self-image
 beta = (eps_s-eps_ox)/(eps_s+eps_ox), P = <exp(-qz)>, averages over zeta^2.
Ns, Nd: electron and depletion sheet densities; z > 0 is the semiconductor.
Working units: eV and nm; permittivities are relative.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import cumulative_trapezoid, quad
from scipy.linalg import eigh_tridiagonal, solve_banded
from scipy.optimize import brentq, minimize_scalar
from scipy.special import ai_zeros, airy, k0, k1

# ---------------------------------------------------------------- parameters
E2 = sc.e / sc.epsilon_0 * 1e9                       # e^2/eps0, eV nm
HB = sc.hbar**2 / (2 * sc.m_e * sc.e) * 1e18         # hbar^2/2m_e, eV nm^2
HBAR_EVS = sc.hbar / sc.e
EPS_S, EPS_OX = 11.7, 3.9
M_Z, M_T, VALLEYS = 0.916, 0.19, 2
NS, ND = 0.03, 0.004                                 # nm^-2
ROUGH, CORR = 0.2, 2.5                               # nm
TEMPERATURE, OXIDE_NM, DOPING = 4.2, 20.0, 1e-5      # K, nm, nm^-3
BARRIER, M_OX = 3.1, 0.5
BETA = (EPS_S - EPS_OX) / (EPS_S + EPS_OX)
C = E2 / EPS_S
STEP, POINTS = 0.02, 2000
Z = STEP * np.arange(1, POINTS + 1)
KF = np.sqrt(4 * np.pi * NS / (2 * VALLEYS))
EF = HB / M_T * KF**2
FIELD_TERM = C * (ND + NS / 2)


def close(value, target, tolerance):
    return abs(value - target) <= tolerance * abs(target)


# ------------------------------------------------------- self-consistent state
def hartree(n, nd, ns):
    """Potential energy of depletion field plus electrons, zero at z = 0."""
    inside = cumulative_trapezoid(np.r_[0, n], dx=STEP, initial=0)
    above = inside[-1] - inside
    return C * (nd * Z + ns * cumulative_trapezoid(above, dx=STEP, initial=0)[1:])


def levels(potential, mass, count):
    t = HB / mass / STEP**2
    return eigh_tridiagonal(2 * t + potential, -t * np.ones(POINTS - 1),
                            select='i', select_range=(0, count - 1))


def solve_state(image=True, exchange=False):
    n = 0.5 * 1.4**3 * Z**2 * np.exp(-1.4 * Z)
    v_image = BETA * C / (16 * np.pi * Z) if image else 0 * Z

    def potential_of(density):
        v = hartree(density, ND, NS) + v_image
        if exchange:
            v = v - C / (4 * np.pi) * np.cbrt(3 * NS * density / (np.pi * VALLEYS))
        return v

    v = potential_of(n)
    for _ in range(400):
        energy, vec = levels(v, M_Z, 1)
        zeta = vec[:, 0] / np.sqrt(STEP)
        n = zeta**2
        v_new = potential_of(n)
        residual = np.max(np.abs(v_new - v))
        if residual < 1e-8:
            break
        v = v + 0.3 * (v_new - v)
    assert residual < 1e-7
    slope = (18 * zeta[0] - 9 * zeta[1] + 2 * zeta[2]) / (6 * STEP)
    return dict(n=n, v=v, slope2=slope**2, energy=energy[0],
                wall=HB / M_Z * slope**2, mean_z=STEP * np.sum(n * Z),
                inv_z2=STEP * np.sum(n / Z**2) + STEP / 2 * slope**2)


def laplace(state, q):
    return STEP * np.sum(state['n'] * np.exp(-q * Z))


def image_term(state, q, beta=BETA):
    kernel = q**2 * (k1(q * Z) / (q * Z) - beta / 2 * k0(q * Z))
    # the integrand tends to zeta'(0)^2 at z = 0, hence the end-point weight
    mean = STEP * np.sum(state['n'] * kernel) + STEP / 2 * state['slope2']
    return beta * C / (16 * np.pi) * mean


def parts(state, q):
    p = laplace(state, q)
    return dict(wall=state['wall'], polarization=BETA * C * (NS + ND) * p,
                displaced=-BETA * C * NS * p**2 / 2, image=image_term(state, q))


def form_factor(state, q):
    n = state['n']
    grown = cumulative_trapezoid(np.r_[0, n * np.exp(q * Z)], dx=STEP, initial=0)[1:]
    return 2 * STEP * np.sum(n * np.exp(-q * Z) * grown) + BETA * laplace(state, q)**2


full = solve_state()
plain = solve_state(image=False)
with_exchange = solve_state(exchange=True)

# Force balance: slope at the wall against the mean force, three potentials.
for state, has_image in ((full, 1), (plain, 0), (with_exchange, 1)):
    mean_force = FIELD_TERM - has_image * BETA * C / (16 * np.pi) * state['inv_z2']
    assert close(state['wall'], mean_force, 3e-3), (state['wall'], mean_force)

# Long-wave limit of the full sum.
long_wave = sum(parts(full, 1e-4).values())
long_wave_formula = 2 * E2 * (ND + NS / 2) / (EPS_S + EPS_OX)
assert close(long_wave, long_wave_formula, 3e-3), (long_wave, long_wave_formula)


# ------------------------- moving wall: exact levels above a corrugated wall
def corrugated_level(trig, a, g):
    """-psi'' + z psi = E psi, psi = 0 on z = a cos(g x), Bloch vector g/2."""
    kappa2 = ((np.arange(4) + 0.5) * g)**2
    centre = -ai_zeros(1)[0][0] + kappa2[0]
    theta = (np.arange(4) + 0.5) * np.pi / 4
    scale = airy(kappa2 - centre)[0]
    scale[0] = 1.0
    angular = trig(np.outer(theta, np.arange(4) + 0.5))

    def determinant(energy):
        arg = a * np.cos(theta)[:, None] + kappa2[None, :] - energy
        return np.linalg.det(angular * airy(arg)[0] / scale)
    return brentq(determinant, centre - 2 * a, centre + 2 * a, xtol=1e-13)


wall_ratios = []
for g in (0.6, 2.0):
    a = 0.01
    split = corrugated_level(np.cos, a, g) - corrugated_level(np.sin, a, g)
    wall_ratios.append(split / a)          # unit force: first order predicts 1
    assert close(split, a, 2e-3), split / a


# --------------- dielectric boundary: finite-amplitude corrugated interface
def scattered_wave(kx, ky, g, a, es, eo):
    """Wave exp(i k.r + k z) meets z = a cos(g x); amplitude at k + g."""
    order = np.arange(-2, 3)
    x = 2 * np.pi * np.arange(5) / (5 * g)
    height, tilt = a * np.cos(g * x), -a * g * np.sin(g * x)
    kxn = (kx[:, None] + order * g)[:, None, :]
    kn = np.hypot(kxn, ky[:, None, None])
    phase = np.exp(1j * g * np.outer(x, order))[None]
    hh, tt = height[None, :, None], tilt[None, :, None]
    up, down = phase * np.exp(-kn * hh), phase * np.exp(kn * hh)
    top = np.concatenate([up, -down], axis=2)
    bottom = np.concatenate([es * (-kn - 1j * tt * kxn) * up,
                             -eo * (kn - 1j * tt * kxn) * down], axis=2)
    k = np.hypot(kx, ky)[:, None]
    incoming = np.exp(k * height)
    flux = es * (k - 1j * tilt * kx[:, None]) * incoming
    rhs = -np.concatenate([incoming, flux], axis=1)[:, :, None]
    return np.linalg.solve(np.concatenate([top, bottom], axis=1), rhs)[:, 3, 0]


def image_kernel_numeric(g, z, es, eo):
    """Self-image change per unit Delta_q for e^2/eps0 = 1, all waves summed."""
    a = 1e-3 * z
    node, weight = np.polynomial.legendre.leggauss(48)
    mu_max = np.arccosh(1 + 32 / (g * z))
    mu, w_mu = mu_max * (node + 1) / 2, weight * mu_max / 2
    nu = 2 * np.pi * (np.arange(40) + 0.5) / 40
    m, v = np.meshgrid(mu, nu, indexing='ij')
    kx = (-g / 2 + g / 2 * np.cosh(m) * np.cos(v)).ravel()
    ky = (g / 2 * np.sinh(m) * np.sin(v)).ravel()
    area = (g / 2)**2 * (np.cosh(m)**2 - np.cos(v)**2) * w_mu[:, None] * 2 * np.pi / 40
    k, k_out = np.hypot(kx, ky), np.hypot(kx + g, ky)
    amplitude = scattered_wave(kx, ky, g, a, es, eo) / (a / 2)
    total = np.sum(area.ravel() * amplitude * np.exp(-(k + k_out) * z) / (2 * es * k))
    return 0.5 * total.real / (2 * np.pi)**2


kernel_errors = []
for g, z, es, eo in ((0.7, 1.0, 11.7, 3.9), (2.0, 1.0, 11.7, 3.9), (1.0, 1.3, 11.7, 20.0)):
    b = (es - eo) / (es + eo)
    formula = b * g**2 / (16 * np.pi * es) * (k1(g * z) / (g * z) - b / 2 * k0(g * z))
    numeric = image_kernel_numeric(g, z, es, eo)
    kernel_errors.append(abs(numeric / formula - 1))
    assert close(numeric, formula, 1e-3), (numeric, formula)

# A nearly uniform normal field: response must be beta * Delta * field.
for eo in (3.9, 20.0):
    b = (EPS_S - eo) / (EPS_S + eo)
    tiny, a = 1e-4, 1e-3
    wave = scattered_wave(np.array([0.0]), np.array([tiny]), 1.0, a, EPS_S, eo)[0].real
    assert close(wave / (a / 2) / (tiny * (1 - b)), b, 3e-3)


# ---------------- displaced charge and form factor by finite differences
def layer_mean(source, q, n):
    """Mean energy in density n from a source on nodes -L..L, flat interface."""
    half = np.r_[EPS_OX * np.ones(POINTS + 1), EPS_S * np.ones(POINTS + 1)]
    size = 2 * POINTS + 1
    band = np.zeros((3, size))
    band[0, 1:] = -half[1:-1] / STEP**2
    band[2, :-1] = -half[1:-1] / STEP**2
    band[1] = (half[:-1] + half[1:]) * (1 / STEP**2 + q**2 / 2)
    energy = solve_banded((1, 1), band, E2 * source)
    return STEP * np.sum(n * energy[POINTS + 1:])


density = np.r_[np.zeros(POINTS + 1), full['n']]
moved = NS * (np.roll(density, 1) - np.roll(density, -1)) / (2 * STEP)
for q in (KF, 2 * KF):
    assert close(layer_mean(moved, q, full['n']), parts(full, q)['displaced'], 5e-3)
    assert close(layer_mean(density, q, full['n']),
                 C / (2 * q) * form_factor(full, q), 2e-3)


# ---------------------- variational function and its false wall slope
def variational_energy(b):
    n = b**3 / 2 * Z**2 * np.exp(-b * Z)
    slope2 = b**3 / 2 * (1 - b * Z / 2)**2 * np.exp(-b * Z)
    kinetic = HB / M_Z * STEP * (np.sum(slope2) + b**3 / 4)
    return kinetic + STEP * np.sum(n * (hartree(n, ND, 0) + hartree(n, 0, NS) / 2))


b_best = minimize_scalar(variational_energy, bounds=(0.5, 4), method='bounded',
                         options=dict(xatol=1e-8)).x
variational_wall = HB / M_Z * b_best**3 / 2
assert close(variational_wall, 3 * C * (ND + 11 * NS / 32), 3e-3)

# ------------------------------------------------- screening and mobility
def strip(ky, q):
    p = np.sqrt(max(KF**2 - ky**2, 0))
    return np.log(abs((q + 2 * p) / (q - 2 * p))) / (2 * q)


for q in (0.8 * KF, 1.6 * KF):
    singular = np.sqrt(KF**2 - q**2 / 4)
    integral = 2 * (quad(strip, 0, singular, args=(q,), limit=200)[0]
                    + quad(strip, singular, KF, args=(q,), limit=200)[0])
    assert close(integral, np.pi / 2, 1e-4)      # constant below 2 kF

STATES = 2 * VALLEYS / (4 * np.pi * HB / M_T)    # eV^-1 nm^-2
ALL = ('wall', 'polarization', 'displaced', 'image')


def dielectric(state, q):
    return 1 + C * STATES * form_factor(state, q) / (2 * q)


def strength(state, q, names):
    gamma = sum(parts(state, q)[name] for name in names)
    spectrum = np.pi * ROUGH**2 * CORR**2 * np.exp(-q**2 * CORR**2 / 4)
    return spectrum * (gamma / dielectric(state, q))**2


def rate(state, names=ALL):
    node, weight = np.polynomial.legendre.leggauss(32)
    theta, w = np.pi * (node + 1) / 2, np.pi * weight / 2
    values = np.array([strength(state, 2 * KF * np.sin(t / 2), names) for t in theta])
    angular = 2 * np.sum(w * values * (1 - np.cos(theta)))
    return angular / (2 * HB / M_T) / (2 * np.pi * HBAR_EVS)


def mobility(state, names=ALL):
    return sc.e / (rate(state, names) * M_T * sc.m_e) * 1e4


# Golden rule as an explicit sum over final states with a narrow Gaussian.
q_table = np.linspace(1e-3, 2.5 * KF, 250)
u_table = np.array([strength(full, q, ALL) for q in q_table])
axis = (np.arange(600) + 0.5) / 600 * 2.4 * KF - 1.2 * KF
kx, ky = np.meshgrid(axis, axis)
k = np.hypot(kx, ky)
width = 0.02 * EF
delta = np.exp(-((HB / M_T * k**2 - EF) / width)**2 / 2) / (width * np.sqrt(2 * np.pi))
summand = np.interp(np.hypot(kx - KF, ky), q_table, u_table) * (1 - kx / k) * delta
explicit = np.sum(summand) * (axis[1] - axis[0])**2 / (2 * np.pi * HBAR_EVS)
assert close(explicit, rate(full), 1e-2), (explicit, rate(full))

# ------------------------------------------------------ sizes left out
ladder = levels(full['v'], M_Z, 2)[0]
primed = levels(full['v'], M_T, 1)[0][0]
gap, gap_primed = ladder[1] - ladder[0], primed - ladder[0]
assert min(gap, gap_primed) > EF                 # one subband is occupied
kinetic = full['energy'] - STEP * np.sum(full['n'] * full['v'])
slope_energy = M_Z / M_T * kinetic * 4 * ROUGH**2 / CORR**2
decay = np.sqrt(M_OX * BARRIER / HB)
tail = M_OX / M_Z / decay
mu_wall, mu_full = mobility(full, ('wall',)), mobility(full)

# -------------------------------------------------------------- output
print(f"Ns = {NS*1e14:.2e} cm^-2, Nd = {ND*1e14:.2e} cm^-2")
print(f"eps_s = {EPS_S}, eps_ox = {EPS_OX}, beta = {BETA:.3f}")
print(f"m_z = {M_Z}, m_t = {M_T} (m_e), valleys = {VALLEYS}")
print(f"roughness height {ROUGH} nm, correlation length {CORR} nm")
print(f"k_F = {KF:.4f} nm^-1, E_F = {EF*1e3:.2f} meV")
print(f"mean distance <z> = {full['mean_z']:.3f} nm")
print(f"<1/z^2> = {full['inv_z2']:.4f} nm^-2")
print(f"e^2(Nd+Ns/2)/eps_s = {FIELD_TERM*1e3:.2f} meV/nm")
print(f"same as field = {FIELD_TERM*10:.4f} MV/cm")
print(f"image force in V0 = {-BETA*C/(16*np.pi)*full['inv_z2']*1e3:.2f} meV/nm")
print(f"wall term, with image in state = {full['wall']*1e3:.2f} meV/nm")
print(f"wall term, no image in state = {plain['wall']*1e3:.2f} meV/nm")
print(f"Fang-Howard b = {b_best:.4f} nm^-1")
print(f"Fang-Howard wall term = {variational_wall*1e3:.2f} meV/nm")
print(f"Fang-Howard wall / field term = {variational_wall/FIELD_TERM:.3f}")
print("parts of Gamma in meV/nm:")
for label, q in (('0.5 kF', KF / 2), ('1 kF', KF), ('2 kF', 2 * KF)):
    p = parts(full, q)
    print(f"q = {label} = {q:.4f} nm^-1: P = {laplace(full, q):.4f}")
    print("  wall {wall:.2f}, polarization {polarization:.2f}".format(
        **{key: 1e3 * val for key, val in p.items()}))
    print("  displaced {displaced:.2f}, self-image {image:.2f}".format(
        **{key: 1e3 * val for key, val in p.items()}))
    print(f"  total {sum(p.values())*1e3:.2f}, total/wall {sum(p.values())/p['wall']:.3f},"
          f" screening {dielectric(full, q):.3f}")
print(f"Gamma at q = 1e-4 nm^-1: {long_wave*1e3:.2f} meV/nm")
print(f"long-wave formula: {long_wave_formula*1e3:.2f} meV/nm")
print(f"long-wave factor 1+beta: SiO2 {1+BETA:.3f}")
print(f"  oxide permittivity 20: {2*EPS_S/(EPS_S+20):.3f}")
print(f"mobility, wall only = {mu_wall:.0f} cm2/Vs")
print(f"mobility, wall+polarization+displaced = {mobility(full, ALL[:3]):.0f} cm2/Vs")
print(f"mobility, all terms = {mu_full:.0f} cm2/Vs")
print(f"ratio all terms / wall only = {mu_full/mu_wall:.3f}")
print(f"test: corrugated-wall splitting ratios {wall_ratios[0]:.5f}, {wall_ratios[1]:.5f}")
print(f"test: largest image-kernel error {max(kernel_errors):.1e} (relative)")
print("sizes of neglected effects:")
print(f"mobility if charge does not follow = "
      f"{mobility(full, ('wall', 'polarization', 'image')):.0f} cm2/Vs")
print(f"lateral energy at 2kF / subband gap = {4*EF/gap:.2f}")
print(f"mobility with local exchange in state = {mobility(with_exchange):.0f} cm2/Vs")
print(f"self-image at kF, oxide permittivity 2.1 = "
      f"{image_term(full, KF, (EPS_S-2.1)/(EPS_S+2.1))*1e3:.2f} meV/nm")
print(f"gaps: second level {gap*1e3:.1f} meV, primed ladder {gap_primed*1e3:.1f} meV")
print(f"kT at {TEMPERATURE} K = {sc.k*TEMPERATURE/sc.e*1e3:.3f} meV")
print(f"barrier {BARRIER} eV, oxide mass {M_OX}: wall offset {tail:.4f} nm")
print(f"wall offset / <z> = {tail/full['mean_z']:.4f}")
print(f"height / <z> = {ROUGH/full['mean_z']:.3f}, rms gradient = {2*ROUGH/CORR:.3f}")
print(f"second-order slope energy = {slope_energy*1e3:.2f} meV")
print(f"first-order rms energy, Gamma(kF)*height = "
      f"{sum(parts(full, KF).values())*ROUGH*1e3:.2f} meV")
print(f"doping {DOPING*1e21:.0e} cm^-3: share within <z> = {DOPING*full['mean_z']/ND:.4f}")
print(f"gate at {OXIDE_NM:.0f} nm: exp(-2 kF t) = {np.exp(-2*KF*OXIDE_NM):.1e}")
print("done: every assertion held")
```

It prints:

```
Ns = 3.00e+12 cm^-2, Nd = 4.00e+11 cm^-2
eps_s = 11.7, eps_ox = 3.9, beta = 0.500
m_z = 0.916, m_t = 0.19 (m_e), valleys = 2
roughness height 0.2 nm, correlation length 2.5 nm
k_F = 0.3070 nm^-1, E_F = 18.90 meV
mean distance <z> = 2.062 nm
<1/z^2> = 0.6897 nm^-2
e^2(Nd+Ns/2)/eps_s = 29.39 meV/nm
same as field = 0.2939 MV/cm
image force in V0 = -10.61 meV/nm
wall term, with image in state = 18.78 meV/nm
wall term, no image in state = 29.39 meV/nm
Fang-Howard b = 1.4723 nm^-1
Fang-Howard wall term = 66.37 meV/nm
Fang-Howard wall / field term = 2.259
parts of Gamma in meV/nm:
q = 0.5 kF = 0.1535 nm^-1: P = 0.7371
  wall 18.78, polarization 19.38
  displaced -6.30, self-image 10.13
  total 41.98, total/wall 2.236, screening 9.977
q = 1 kF = 0.3070 nm^-1: P = 0.5548
  wall 18.78, polarization 14.59
  displaced -3.57, self-image 9.35
  total 39.15, total/wall 2.085, screening 4.557
q = 2 kF = 0.6140 nm^-1: P = 0.3316
  wall 18.78, polarization 8.72
  displaced -1.28, self-image 7.81
  total 34.03, total/wall 1.812, screening 2.253
Gamma at q = 1e-4 nm^-1: 44.08 meV/nm
long-wave formula: 44.08 meV/nm
long-wave factor 1+beta: SiO2 1.500
  oxide permittivity 20: 0.738
mobility, wall only = 95851 cm2/Vs
mobility, wall+polarization+displaced = 46544 cm2/Vs
mobility, all terms = 27457 cm2/Vs
ratio all terms / wall only = 0.286
test: corrugated-wall splitting ratios 0.99997, 0.99993
test: largest image-kernel error 2.8e-06 (relative)
sizes of neglected effects:
mobility if charge does not follow = 25022 cm2/Vs
lateral energy at 2kF / subband gap = 2.59
mobility with local exchange in state = 28544 cm2/Vs
self-image at kF, oxide permittivity 2.1 = 12.84 meV/nm
gaps: second level 29.2 meV, primed ladder 29.2 meV
kT at 4.2 K = 0.362 meV
barrier 3.1 eV, oxide mass 0.5: wall offset 0.0856 nm
wall offset / <z> = 0.0415
height / <z> = 0.097, rms gradient = 0.160
second-order slope energy = 2.33 meV
first-order rms energy, Gamma(kF)*height = 7.83 meV
doping 1e+16 cm^-3: share within <z> = 0.0052
gate at 20 nm: exp(-2 kF t) = 4.6e-06
done: every assertion held
```
